# Ewald energy of a silica network at fixed numerical tolerance

## Definitions and conventions

A cubic cell of edge $L$ and volume $V=L^3$ holds $N$ point charges $q_i$, in units of $e$, at positions $\mathbf r_i$. It is repeated at all lattice vectors $\mathbf n=L(n_x,n_y,n_z)$ with integer components. Let $\mathbf r_{ij}=\mathbf r_i-\mathbf r_j$. Lengths are in Å and energies in eV, with $C=e^2/(4\pi\varepsilon_0)=14.399645$ eV Å. Further symbols are

$$Q=\sum_i q_i,\quad A=\sum_i|q_i|,\quad \mathbf M=\sum_i q_i\mathbf r_i,\quad S(\mathbf k)=\sum_i q_i e^{i\mathbf k\cdot\mathbf r_i}.$$

The reciprocal vectors are $\mathbf k=(2\pi/L)(m_x,m_y,m_z)$ with integer $m$. The cell is neutral, $Q=0$, unless stated otherwise. A prime on a sum removes the term $i=j$, $\mathbf n=0$.

The energy sought is that of the periodic array whose potential has no uniform internal field, called conducting or tin-foil boundary conditions. For a splitting parameter $\alpha>0$ it is $E=E_{\rm real}+E_{\rm rec}+E_{\rm self}$, with

$$E_{\rm real}=\frac C2\sum_{\mathbf n}{}'\sum_{ij}q_iq_j\frac{\operatorname{erfc}(\alpha|\mathbf r_{ij}+\mathbf n|)}{|\mathbf r_{ij}+\mathbf n|},$$

$$E_{\rm rec}=\frac{2\pi C}{V}\sum_{\mathbf k\ne0}\frac{e^{-k^2/4\alpha^2}}{k^2}|S(\mathbf k)|^2,\qquad E_{\rm self}=-\frac{C\alpha}{\sqrt\pi}\sum_iq_i^2.$$

The complete sums give an $E$ independent of $\alpha$. Truncated sums do so only to within their truncation errors, so the cutoffs must suit the chosen $\alpha$. At a fixed tolerance, the tail estimates derived below give a larger $r_c$ as $\alpha$ falls and a larger $k_c$ as $\alpha$ rises.

## Derivation of the three parts

Write $1/r=\operatorname{erfc}(\alpha r)/r+\operatorname{erf}(\alpha r)/r$. The first piece decays like a Gaussian and is summed directly; this is $E_{\rm real}$. The second is the potential of a unit Gaussian cloud with density $(\alpha^3/\pi^{3/2})e^{-\alpha^2r^2}$, whose Fourier transform is $e^{-k^2/4\alpha^2}$.

For the periodic array of clouds, Poisson's equation $-\nabla^2\phi=4\pi\rho$ gives, for $\mathbf k\neq0$,

$$\phi_{\mathbf k}=\frac{4\pi}{Vk^2}e^{-k^2/4\alpha^2}\sum_jq_je^{-i\mathbf k\cdot\mathbf r_j}.$$

The energy of the point charges in this potential is $\frac C2\sum_iq_i\phi(\mathbf r_i)$. The sum over $i$ supplies $S(\mathbf k)$, the sum over $j$ its complex conjugate, and $4\pi/2=2\pi$ gives the prefactor of $E_{\rm rec}$.

This sum includes each charge in the potential of its own cloud. Since $\operatorname{erf}(x)\simeq2x/\sqrt\pi$ at small $x$, that potential is $2\alpha/\sqrt\pi$ at the centre. The unwanted energy is $\frac C2q_i^2\,(2\alpha/\sqrt\pi)$ per charge, and subtracting it gives $E_{\rm self}$.

### What the omitted $\mathbf k=0$ term means

The bare sum of $q_iq_j/r$ converges conditionally, so an order of summation must be given. Multiply the contribution of cell $\mathbf n$ by a smooth function $f(|\mathbf n|/R)$ with $f(0)=1$, and let $R\to\infty$. The short-range piece tends to $E_{\rm real}$. The smooth piece, including its self terms, is

$$\frac C2\int\frac{d^3k}{(2\pi)^3}\frac{4\pi}{k^2}e^{-k^2/4\alpha^2}|S(\mathbf k)|^2F(\mathbf k),\qquad F(\mathbf k)=\sum_{\mathbf n}f(|\mathbf n|/R)e^{i\mathbf k\cdot\mathbf n}.$$

As $R$ grows, $F$ becomes a set of narrow isotropic peaks of weight $(2\pi)^3/V$ at the reciprocal vectors. The peaks at $\mathbf k\ne0$ reproduce $E_{\rm rec}$. Near $\mathbf k=0$ neutrality gives $S\simeq i\mathbf k\cdot\mathbf M$, so $|S|^2/k^2$ tends to $(\hat{\mathbf k}\cdot\mathbf M)^2$, whose average over directions is $|\mathbf M|^2/3$. Hence

$$E_{\rm bare}^{\rm sphere}=E+\frac{2\pi C}{3V}|\mathbf M|^2. \tag{1}$$

The added term is the energy of the surface charge on a large sphere in vacuum. It depends on the choice of cell: moving one atom by $\mathbf n$ changes $\mathbf M$ by $q_i\mathbf n$, whereas $E$ is unchanged because $e^{i\mathbf k\cdot\mathbf n}=1$.

The same argument covers a second shape, a flat slab that is still many cells high. If the array is much wider in $x$ and $y$ than it is high in $z$, the central peak is elongated along $k_z$. Then $(\hat{\mathbf k}\cdot\mathbf M)^2\to M_z^2$, and the added term is $2\pi CM_z^2/V$. A calculation for a polar slab must therefore state its boundary condition; agreement between values of $\alpha$ says nothing about that choice. A single isolated neutral layer is a different case. It is modelled by padding the cell with vacuum to a height $L_z$, and its images still interact. If $M_z\ne0$, vacuum alone is a poor remedy: the tin-foil energy lies below that of the isolated layer by about $2\pi CM_z^2/V$, with $V$ the volume of the padded cell, and this falls only as $1/L_z$. That term must be added; the remaining interaction between images then decays exponentially with the width of the gap, on a scale set by the lateral cell size.

## Independence of the splitting parameter

From $\operatorname{erfc}'(x)=-(2/\sqrt\pi)e^{-x^2}$,

$$\frac{dE_{\rm real}}{d\alpha}=-\frac{C}{\sqrt\pi}\sum_{\mathbf n}{}'\sum_{ij}q_iq_je^{-\alpha^2|\mathbf r_{ij}+\mathbf n|^2},\qquad \frac{dE_{\rm self}}{d\alpha}=-\frac C{\sqrt\pi}\sum_iq_i^2.$$

The self term is the missing $i=j$, $\mathbf n=0$ Gaussian, so the two add up to the unrestricted sum. Poisson summation turns the lattice sum of Gaussians into

$$\sum_{\mathbf n}e^{-\alpha^2|\mathbf r+\mathbf n|^2}=\frac{\pi^{3/2}}{V\alpha^3}\sum_{\mathbf k}e^{-k^2/4\alpha^2}e^{i\mathbf k\cdot\mathbf r}.$$

Therefore

$$\frac{d(E_{\rm real}+E_{\rm self})}{d\alpha}=-\frac{\pi C}{V\alpha^3}\sum_{\mathbf k}e^{-k^2/4\alpha^2}|S(\mathbf k)|^2.$$

In $E_{\rm rec}$ the exponent has the derivative $d(-k^2/4\alpha^2)/d\alpha=k^2/(2\alpha^3)$. The factor $k^2$ cancels the denominator, and

$$\frac{dE_{\rm rec}}{d\alpha}=+\frac{\pi C}{V\alpha^3}\sum_{\mathbf k\ne0}e^{-k^2/4\alpha^2}|S(\mathbf k)|^2.$$

Only $\mathbf k=0$ survives, where $S(0)=Q$:

$$\frac{dE}{d\alpha}=-\frac{\pi CQ^2}{V\alpha^3}. \tag{2}$$

This vanishes for a neutral cell.

**Limits.** As $\alpha\to0$, $E_{\rm rec}$ and $E_{\rm self}$ vanish and $E_{\rm real}\to E$, but the range of the real sum grows without bound. This limit has no surface term because the taper acts on distances between charges, not between cells. As $\alpha\to\infty$, the real sum empties, while $E_{\rm rec}$ and $-E_{\rm self}$ both grow in proportion to $\alpha$ and leave a finite difference.

## Cutoffs from a tolerance

Let $\tau$ be the allowed error in the energy of the whole cell. Keep $r<r_c=s_r/\alpha$ and $k\le k_c=2\alpha s_k$. The estimates below discard all cancellation between charges of opposite sign.

For the real tail, replace $q_iq_j$ by $|q_iq_j|$ and the images of each charge by a uniform density $1/V$:

$$B_r=\frac{CA^2}{2V}\int_{r_c}^\infty4\pi r^2\frac{\operatorname{erfc}(\alpha r)}r\,dr=\frac{2\pi CA^2}{V\alpha^2}J(s_r),\qquad J(s)=\int_s^\infty t\operatorname{erfc}(t)\,dt.$$

Integrating by parts gives $J(s)=-\frac{s^2}2\operatorname{erfc}(s)+\frac1{\sqrt\pi}\int_s^\infty t^2e^{-t^2}dt$. A second integration by parts gives $\int_s^\infty t^2e^{-t^2}dt=\frac s2e^{-s^2}+\frac{\sqrt\pi}4\operatorname{erfc}(s)$, so that

$$J(s)=\left(\frac14-\frac{s^2}2\right)\operatorname{erfc}(s)+\frac{s\,e^{-s^2}}{2\sqrt\pi}.$$

For the reciprocal tail use $|S|\le A$ and the density $V/(2\pi)^3$ of reciprocal vectors:

$$B_k=\frac{2\pi CA^2}{V}\frac{V}{8\pi^3}\int_{k_c}^\infty4\pi e^{-k^2/4\alpha^2}dk=\frac{CA^2}\pi\int_{k_c}^\infty e^{-k^2/4\alpha^2}dk=\frac{CA^2\alpha}{\sqrt\pi}\operatorname{erfc}(s_k).$$

The last step substitutes $k=2\alpha u$. Setting $B_r=B_k=\tau/2$ fixes $s_r$ and $s_k$. If the estimates hold, each energy is within $\tau$ of the full sum, and two values of $\alpha$ differ by at most $2\tau$. Because sums were replaced by integrals, these are estimates and not strict bounds. In small ordered cells, where distances and reciprocal vectors fall into well-separated shells, the true tails can exceed them several times over, and in some cases more than tenfold. There the cutoffs should be raised far enough to take in several further shells, and the resulting change in energy compared with the tolerance. A small increase may fall in a gap between shells and leave the energy almost unchanged although the error is still too large.

## Pseudocode

```
input: positions, charges q, L, alpha, tau
require |sum q| = 0 within rounding
A = sum |q|
solve B_r(s_r) = tau/2;  r_c = s_r/alpha
solve B_k(s_k) = tau/2;  k_c = 2*alpha*s_k

E_real = 0
m = floor(r_c/L + 1/2)
for each lattice shift n, components -m..m (times L):
    for each pair i < j:
        d = nearest-image separation + n
        if |d| < r_c:
            E_real += C*q_i*q_j*erfc(alpha*|d|)/|d|
    if 0 < |n| < r_c:
        E_real += C/2*sum(q^2)*erfc(alpha*|n|)/|n|

E_rec = 0
for one k of each pair (k, -k), 0 < |k| <= k_c:
    S = sum q_i*exp(i k.r_i)
    E_rec += 4*pi*C/V*exp(-k^2/(4 alpha^2))*|S|^2/k^2

E_self = -C*alpha/sqrt(pi)*sum(q^2)
return E_real + E_rec + E_self
```

The range $m$ suffices because each component of a nearest-image separation is at most $L/2$ in magnitude. The self-image line is needed once $r_c>L$. The factor $4\pi$ replaces $2\pi$ because $|S(-\mathbf k)|=|S(\mathbf k)|$. The equations for $s_r$ and $s_k$ are best solved in logarithmic form by a bracketing root finder, since the estimates span many powers of ten.

## Worked example: a disordered Si₆₄O₁₂₈ cell

The cell has $L=14.3$ Å and $V=2924.2$ Å³. Silicon starts on a diamond lattice, with one oxygen on each Si–Si link. Thirty random bond switches are forced, each followed by relaxation with harmonic springs; 150 further switches are accepted or rejected by the Metropolis rule with $kT=0.3$ eV. A final relaxation adds a short-range repulsion between unbonded atoms. Every Si keeps four assigned O and every O two assigned Si, while 53 of the 128 Si–Si links are absent from the starting crystal.

The result is a strained network. Its assigned Si–O length is $1.78\pm0.13$ Å (mean and standard deviation), although the spring rest length is 1.61 Å. The Si–O–Si angle is $160\pm15$ degrees, against the 144 degrees built into the springs. Only 56 of the 64 Si atoms have exactly four O within 2.0 Å. The cell has a disordered topology and serves to examine the summation, but it is not a well-annealed glass.

The model charges are $+2.4$ on Si and $-1.2$ on O, so

$$A=64(2.4)+128(1.2)=307.2,\qquad \sum_iq_i^2=64(2.4)^2+128(1.2)^2=552.96.$$

At $\alpha=0.4$ Å⁻¹ the self term is $-14.399645(0.4)(552.96)/\sqrt\pi=-1796.93$ eV. With $\tau=10^{-6}$ eV per cell the cutoffs and energies are as follows.

| $\alpha$ (Å⁻¹) | $r_c$ (Å) | $k_c$ (Å⁻¹) | $E_{\rm real}$ (eV) | $E_{\rm rec}$ (eV) | $E_{\rm self}$ (eV) |
|---|---|---|---|---|---|
| 0.2 | 23.894 | 1.970 | −2393.620 | 0.333 | −898.464 |
| 0.3 | 15.650 | 2.980 | −1945.885 | 1.830 | −1347.696 |
| 0.4 | 11.586 | 3.995 | −1503.762 | 8.938 | −1796.928 |
| 0.6 | 7.580 | 6.041 | −732.716 | 136.356 | −2695.391 |
| 0.9 | 4.956 | 9.132 | −152.822 | 904.158 | −4043.087 |

Each row adds up to −3291.751 eV, apart from one unit in the last digit at $\alpha=0.4$ Å⁻¹ that comes from rounding the parts. Before rounding, the largest and smallest totals differ by $3.4\times10^{-8}$ eV, well inside $2\tau$, although the separate parts change by hundreds or thousands of eV. They have no separate physical meaning.

Per SiO₂ unit the energy is $-3291.751/64=-51.43$ eV, or about −4963 kJ/mol. This is the point-charge energy of this strained network. It is not a cohesive energy, which is measured from separated neutral atoms and also contains the cost of transferring charge between them, covalent bonding, short-range repulsion, dispersion and electronic polarization.

Equation (1) gives a route to the same energy without splitting $1/r$. Sum $q_iq_j/r$ over whole cells with the weight $\frac12\operatorname{erfc}[(|\mathbf n|/L-6)/1.2]$, up to $|\mathbf n|=10L$. With all atoms placed in one cube, $|\mathbf M|=55.1635$ e Å, and the surface term is

$$\frac{2\pi(14.399645)}{3(2924.2)}(55.1635)^2=31.384\ {\rm eV}.$$

The bare sum is −3260.367 eV, and $-3291.751+31.384$ gives the same value. Before rounding, the two sides differ by $1.0\times10^{-6}$ eV.

### How cautious the estimates are

Take as reference the energy at $\alpha=0.5$ Å⁻¹ with $\tau=10^{-9}$ eV. At $\alpha=0.4$ Å⁻¹, requested tolerances of $10^{-1}$, $10^{-3}$ and $10^{-5}$ eV give actual errors of $5.4\times10^{-4}$, $2.6\times10^{-6}$ and $1.2\times10^{-7}$ eV.

For the reciprocal sum, the scale of the margin can be understood. If the phases in $S(\mathbf k)$ are uncorrelated at large $k$, the cross terms average out and $|S|^2$ averages $\sum_iq_i^2$ instead of $A^2$. The reciprocal tail is then smaller than $B_k$ by $307.2^2/552.96\approx171$, and becomes

$$\delta_k\approx\frac{C\alpha}{\sqrt\pi}\sum_iq_i^2\operatorname{erfc}(s_k)=|E_{\rm self}|\operatorname{erfc}(s_k). \tag{3}$$

This is a statistical approximation for the reciprocal tail alone; the errors quoted above also contain the real-space tail. It is useful for predicting errors, but it offers less protection than $B_k$ when the atoms are ordered.

## Cost

The number of pairs inside $r_c$ is about $\frac{N^2}2\frac{4\pi r_c^3}{3V}$. Half the reciprocal vectors inside $k_c$ number about $Vk_c^3/(12\pi^2)$, and each needs $N$ phase factors. With $s_r\approx s_k=s$, and costs $a$ per pair and $b$ per phase factor, the work is

$$W\approx a\frac{2\pi N^2s^3}{3V\alpha^3}+b\frac{2NV\alpha^3s^3}{3\pi^2}.$$

The first term falls as $\alpha^{-3}$ and the second rises as $\alpha^3$, so $W$ is smallest where they are equal:

$$\alpha_{\rm opt}=\sqrt\pi\left(\frac{aN}{bV^2}\right)^{1/6}.$$

At fixed density $V\propto N$, so $\alpha_{\rm opt}\propto N^{-1/6}$ and $W\propto N^{3/2}s^3$. This scaling requires a neighbour search that does not visit all distant pairs; the plain double loop above costs more.

For $a=b$, $N=192$ and $V=2924.2$ Å³ the optimum is 0.30 Å⁻¹. The counts agree: at 0.3 Å⁻¹ there are 100,529 pairs and $654\times192=125{,}568$ phase factors. At 0.2 Å⁻¹ there are 358,073 pairs and 37,248 phase factors; at 0.9 Å⁻¹, 3,164 pairs and about 3.6 million phase factors. The choice of $\alpha$ thus affects the cost and not the converged energy.

## Stability and failure modes

**Frozen cutoffs.** Keep $r_c=11.586$ Å and $k_c=3.995$ Å⁻¹, the values for $\alpha=0.4$ Å⁻¹. At $\alpha=0.25$ Å⁻¹ the error is $-5.0\times10^{-3}$ eV, thousands of times $\tau$. Resetting $r_c$ alone reduces its magnitude to $8.2\times10^{-10}$ eV, so the real sum was at fault: its $s_r$ had dropped to $0.25(11.586)=2.90$.

At $\alpha=0.6$ Å⁻¹ the error is $-6.1\times10^{-3}$ eV, and resetting $k_c$ alone reduces its magnitude to $2.8\times10^{-9}$ eV. Here $s_k=3.995/1.2=3.33$, and equation (3) predicts $2695.4\operatorname{erfc}(3.33)\approx6.7\times10^{-3}$ eV. The sign is negative because every omitted reciprocal term is positive or zero.

**Net charge.** For $Q\ne0$, integrating equation (2) shows that the uncorrected sum contains $+\pi CQ^2/(2V\alpha^2)$. The cause is the mean of the short-range potential. Since $J(0)=1/4$, one charge contributes $4\pi J(0)/(V\alpha^2)=\pi/(V\alpha^2)$ to that mean. A uniform neutralizing background, with the mean potential set to zero, removes it and adds

$$E_{\rm bg}=-\frac{\pi CQ^2}{2V\alpha^2}.$$

If the Si charge is changed to 2.5, then $Q=64(2.5)-128(1.2)=6.4$. The uncorrected energies at 0.3 and 0.6 Å⁻¹ differ by 2.640 eV, as the law gives. The background restores independence of $\alpha$, but it also changes the physical system: the result describes a periodic array of charged cells in a compensating medium, not one charged defect in an infinite oxide.

**Rounding.** At large $\alpha$ the total is a difference of large parts. Single precision keeps 24 significant bits, so numbers between 2048 and 4096 are spaced by $2^{-12}\approx2.4\times10^{-4}$. Storing the self term of 4043 eV at $\alpha=0.9$ Å⁻¹ can therefore already cost up to half that spacing, $1.2\times10^{-4}$ eV. The total, near −3292 eV, lies in the same range, so single precision is too coarse here at every $\alpha$, and a tolerance of $10^{-6}$ eV needs double precision.

**Errors that $\alpha$ cannot reveal.** Wrong charges, misplaced atoms or an unsuitable boundary condition leave a neutral sum independent of $\alpha$, because the derivation holds for any positions and any neutral set of charges. Constancy in $\alpha$ examines the balance of the three parts and their truncation. The structure and the charge model need separate justification.
